# Metal Composition of Supercycle Films Grown by Atomic Layer Deposition: a program that tests the result

```python
"""
Result under test: in a supercycle of atomic layer deposition without
interactions between subcycles, the fraction of metal i among all metal atoms is
    x_i = n_i u_i / sum_j n_j u_j
n_i : cycles of metal i in one supercycle
u_i : atoms of metal i added per area in one cycle (nm^-2)
g_i : growth per cycle of the pure film (nm)
c_i : metal atoms per volume of the pure film (nm^-3), so u_i = g_i c_i
delta_i : change of uptake in the first cycle of i after the other metal

A lattice adsorption simulation and explicit atom counts are compared with
the derived formulas.
"""
from fractions import Fraction as F
from itertools import combinations
import numpy as np


def rule_fraction(cycles, uptake, metal):
    """Derived composition rule."""
    return cycles[metal] * uptake[metal] / sum(
        cycles[m] * uptake[m] for m in cycles)


# ---------- Lattice simulation: random adsorption until no site is free -----
SIDE = 100
SITES = SIDE * SIDE
rng = np.random.default_rng(12345)


def neighbour_table(offsets):
    table = []
    for row in range(SIDE):
        for col in range(SIDE):
            table.append([((row + dr) % SIDE) * SIDE + (col + dc) % SIDE
                          for dr, dc in offsets])
    return table


nearest = [(1, 0), (-1, 0), (0, 1), (0, -1)]
diagonal = [(1, 1), (1, -1), (-1, 1), (-1, -1)]
second = [(2, 0), (-2, 0), (0, 2), (0, -2)]
footprint = {"A": neighbour_table(nearest),
             "B": neighbour_table(nearest + diagonal),
             "C": neighbour_table(nearest + diagonal + second)}


def one_cycle(metal, inert_sites=()):
    """Return the sites that receive a metal atom in one saturated cycle."""
    blocked = bytearray(SITES)
    for site in inert_sites:
        blocked[site] = 1
    table, filled = footprint[metal], []
    for site in rng.permutation(SITES).tolist():
        if not blocked[site]:
            filled.append(site)
            for other in table[site]:
                blocked[other] = 1
    return filled


def grow(sequence, interacting=False, primer=None):
    """Count deposited atoms per lattice site; the primer is not counted."""
    counts = {m: 0 for m in footprint}
    last_metal = primer
    last_sites = one_cycle(primer) if primer else []
    for metal in sequence:
        poisoned = interacting and metal == "A" and last_metal == "B"
        last_sites = one_cycle(metal, last_sites if poisoned else ())
        last_metal = metal
        counts[metal] += len(last_sites)
    return {m: counts[m] / SITES for m in counts}


repeats = 60
pure = {m: grow([m] * repeats)[m] / repeats for m in footprint}

# Three metals, cycle order shuffled anew in every supercycle
lattice_cycles = {"A": 2, "B": 3, "C": 1}
sequence = []
for _ in range(repeats):
    sequence += list(rng.permutation(list("AABBBC")))
film = grow(sequence)
film_total = sum(film.values())
counted = {m: film[m] / film_total for m in film}
predicted = {m: rule_fraction(lattice_cycles, pure, m) for m in film}
for m in film:
    # tolerance covers the sampling noise of the finite lattice
    assert abs(counted[m] - predicted[m]) < 0.0015

# Interaction: sites that received B in the preceding cycle are inert to A
delta_lattice = sum(grow(["A"], True, "B")["A"]
                    for _ in range(repeats)) / repeats - pure["A"]
film_int = grow(list("AABB") * repeats, True, "B")
counted_int = film_int["A"] / (film_int["A"] + film_int["B"])
block_cycles = {"A": 2, "B": 2}
simple_int = rule_fraction(block_cycles, pure, "A")
amount_a, amount_b = 2 * pure["A"], 2 * pure["B"]
corrected_int = (amount_a + delta_lattice) / (
    amount_a + amount_b + delta_lattice)
assert abs(counted_int - corrected_int) < 0.0015
assert abs(counted_int - simple_int) > 0.005

# ---------- Worked example in exact rational arithmetic --------------------
density = {"A": F(40), "B": F(25)}
growth = {"A": F(10, 100), "B": F(8, 100)}
cycles = {"A": 2, "B": 6}
uptake = {m: density[m] * growth[m] for m in cycles}
amount = {m: cycles[m] * uptake[m] for m in cycles}
total = sum(amount.values())
x_a = rule_fraction(cycles, uptake, "A")
cycle_fraction = F(cycles["A"], sum(cycles.values()))
thickness = {m: cycles[m] * growth[m] for m in cycles}
thickness_fraction = thickness["A"] / sum(thickness.values())


def ledger(sequence, delta=None):
    """Add atoms cycle by cycle in a periodically repeated supercycle."""
    atoms = {"A": F(0), "B": F(0)}
    previous = sequence[-1]
    for metal in sequence:
        atoms[metal] += uptake[metal]
        if delta and metal != previous:
            atoms[metal] += delta[metal]
        previous = metal
    return atoms


# Recipe for a target fraction, compared with a search over counted films
target = F(1, 2)
recipe_ratio = target * uptake["B"] / ((1 - target) * uptake["A"])
hits = []
for n_a in range(1, 9):
    for n_b in range(1, 9):
        atoms = ledger("A" * n_a + "B" * n_b)
        if atoms["A"] / (atoms["A"] + atoms["B"]) == target:
            hits.append((n_a, n_b))
assert hits and all(F(a, b) == recipe_ratio for a, b in hits)

# Films stopped at any cycle, for every order of the supercycle
length = sum(cycles.values())
complete_shown = 10
largest_deviation = F(0)
for places in combinations(range(length), cycles["A"]):
    order = ["A" if k in places else "B" for k in range(length)]
    atoms = {"A": F(0), "B": F(0)}
    for step in range(1, 12 * length + 1):
        metal = order[(step - 1) % length]
        atoms[metal] += uptake[metal]
        complete, extra = divmod(step, length)
        if complete == 0:
            continue
        deviation = atoms["A"] / (atoms["A"] + atoms["B"]) - x_a
        if extra == 0:
            assert deviation == 0
        p_a = atoms["A"] - complete * amount["A"]
        p_b = atoms["B"] - complete * amount["B"]
        assert deviation == (p_a * (1 - x_a) - p_b * x_a) / (
            complete * total + p_a + p_b)
        assert abs(deviation) <= x_a * (1 - x_a) / complete
        if complete == complete_shown:
            largest_deviation = max(largest_deviation, abs(deviation))
deviation_bound = x_a * (1 - x_a) / complete_shown

# Interacting subcycles: one case shifts the fraction, one leaves it unchanged
cases = {"shifting": {"A": F(-1), "B": F(0)},
         "balanced": {"A": F(-8, 10), "B": F(-12, 10)}}
case_result = {}
for name, delta in cases.items():
    atoms = ledger("AA" + "BBBBBB", delta)
    case_total = atoms["A"] + atoms["B"]
    fraction = atoms["A"] / case_total
    shift = (delta["A"] * (1 - x_a) - delta["B"] * x_a) / (
        total + delta["A"] + delta["B"])
    assert fraction - x_a == shift
    case_result[name] = (fraction, case_total)
assert case_result["shifting"][0] != x_a
assert case_result["balanced"][0] == x_a
assert case_result["balanced"][1] != total

# ---------- Output ---------------------------------------------------------
print("WORKED EXAMPLE (model metals A and B)")
for m in cycles:
    print(f"{m}: metal atoms per volume = {float(density[m]):.1f} nm^-3")
    print(f"{m}: growth per cycle = {float(growth[m]):.2f} nm")
    print(f"{m}: cycles per supercycle = {cycles[m]}")
    print(f"{m}: uptake per cycle = {float(uptake[m]):.2f} nm^-2")
    print(f"{m}: uptake per supercycle = {float(amount[m]):.2f} nm^-2")
    print(f"{m}: thickness per supercycle = {float(thickness[m]):.2f} nm")
print(f"total metal uptake per supercycle = {float(total):.2f} nm^-2")
print(f"metal fraction of A = {float(x_a):.4f}")
print(f"cycle fraction of A = {float(cycle_fraction):.4f}")
print(f"thickness fraction of A = {float(thickness_fraction):.4f}")
print(f"target fraction of A = {float(target):.2f}")
print(f"required ratio n_A/n_B = {float(recipe_ratio):.4f}")
print(f"smallest recipe found (n_A, n_B) = {hits[0]}")
print(f"complete supercycles before the stop = {complete_shown}")
print(f"largest deviation of fraction = {float(largest_deviation):.4f}")
print(f"bound on this deviation = {float(deviation_bound):.4f}")
for name, delta in cases.items():
    print(f"{name} case: delta_A = {float(delta['A']):.2f} nm^-2, "
          f"delta_B = {float(delta['B']):.2f} nm^-2")
    print(f"{name} case: fraction of A = {float(case_result[name][0]):.4f}, "
          f"total uptake = {float(case_result[name][1]):.2f} nm^-2")
print("LATTICE SIMULATION")
print(f"lattice sites = {SITES}, supercycles = {repeats}")
for m in footprint:
    print(f"{m}: cycles = {lattice_cycles[m]}, "
          f"pure-film uptake = {pure[m]:.4f} atoms per site")
    print(f"{m}: fraction counted = {counted[m]:.4f}, "
          f"from rule = {predicted[m]:.4f}")
print("interacting film: supercycle of 2 A then 2 B cycles")
print(f"delta_A from bilayers = {delta_lattice:.4f} atoms per site")
print(f"fraction of A counted = {counted_int:.4f}")
print(f"fraction of A from simple rule = {simple_int:.4f}")
print(f"fraction of A from corrected rule = {corrected_int:.4f}")
print("checks complete")
```

Printed output:

```
WORKED EXAMPLE (model metals A and B)
A: metal atoms per volume = 40.0 nm^-3
A: growth per cycle = 0.10 nm
A: cycles per supercycle = 2
A: uptake per cycle = 4.00 nm^-2
A: uptake per supercycle = 8.00 nm^-2
A: thickness per supercycle = 0.20 nm
B: metal atoms per volume = 25.0 nm^-3
B: growth per cycle = 0.08 nm
B: cycles per supercycle = 6
B: uptake per cycle = 2.00 nm^-2
B: uptake per supercycle = 12.00 nm^-2
B: thickness per supercycle = 0.48 nm
total metal uptake per supercycle = 20.00 nm^-2
metal fraction of A = 0.4000
cycle fraction of A = 0.2500
thickness fraction of A = 0.2941
target fraction of A = 0.50
required ratio n_A/n_B = 0.5000
smallest recipe found (n_A, n_B) = (1, 2)
complete supercycles before the stop = 10
largest deviation of fraction = 0.0231
bound on this deviation = 0.0240
shifting case: delta_A = -1.00 nm^-2, delta_B = 0.00 nm^-2
shifting case: fraction of A = 0.3684, total uptake = 19.00 nm^-2
balanced case: delta_A = -0.80 nm^-2, delta_B = -1.20 nm^-2
balanced case: fraction of A = 0.4000, total uptake = 18.00 nm^-2
LATTICE SIMULATION
lattice sites = 10000, supercycles = 60
A: cycles = 2, pure-film uptake = 0.3638 atoms per site
A: fraction counted = 0.5097, from rule = 0.5095
B: cycles = 3, pure-film uptake = 0.1869 atoms per site
B: fraction counted = 0.3926, from rule = 0.3925
C: cycles = 1, pure-film uptake = 0.1400 atoms per site
C: fraction counted = 0.0977, from rule = 0.0980
interacting film: supercycle of 2 A then 2 B cycles
delta_A from bilayers = -0.0345 atoms per site
fraction of A counted = 0.6491
fraction of A from simple rule = 0.6607
fraction of A from corrected rule = 0.6497
checks complete
```
